# Kasteleyn's Pfaffian count of Kekulé structures

## 1. Premises and conventions

**Graph.** $G$ is a finite, connected, simple graph drawn in the plane without crossings. Its $N$ vertices are the π centres and its edges are the σ bonds between them. A Kekulé structure is a perfect matching: a set of edges that meets every vertex exactly once. $K$ is the number of such sets.

**Orientation.** Each edge receives a direction. The skew adjacency matrix is

$$
S_{ij}=\begin{cases}+1 & \text{edge directed } i\to j\\ -1 & \text{edge directed } j\to i\\ 0 & i,j \text{ not joined}\end{cases}\qquad S^{T}=-S .
$$

**Clockwise edges.** A closed curve traversed clockwise has its interior on the right. Two counts follow from this.

- For a face $f$, $c(f)$ is the number of edges that have $f$ on their right. An edge with $f$ on both sides thus contributes one.
- For a cycle $C$ of $G$, $c(C)$ is the number of its edges directed clockwise around $C$.

If the boundary of a bounded face $f$ is a cycle $C$ and nothing of $G$ lies inside $C$, then $c(f)=c(C)$.

**Face rule.** An orientation is admissible if $c(f)$ is odd for every bounded face $f$.

**Pfaffian.** Let $N=2n$. For a partition $M$ of the labels into pairs $\{i_1,j_1\},\dots,\{i_n,j_n\}$ define

$$
w(M)=\operatorname{sgn}(i_1 j_1 i_2 j_2\dots i_n j_n)\prod_{k=1}^{n}S_{i_kj_k},\qquad \operatorname{Pf}S=\sum_M w(M),
$$

where sgn is the sign of the arrangement relative to $1,2,\dots,N$. Exchanging $i_k$ and $j_k$ reverses both the sign and one factor. Exchanging two whole pairs is an even permutation. Hence $w(M)$ depends on $M$ alone.

If $M$ contains a pair that is not an edge, $w(M)=0$. If $M$ is a Kekulé structure, $w(M)=\pm1$.

**Claim.** An admissible orientation exists, and for each such orientation

$$
K=|\operatorname{Pf}S|=\sqrt{\det S}.
$$

The proof has four parts: existence (2), the parity of every cycle (3), the product of two terms (4), and the two equalities (5, 6).

## 2. An admissible orientation exists

Let $G$ have $E$ edges and $F$ faces, the unbounded one included. Euler's formula for a connected plane graph is $N-E+F=2$.

1. Choose a spanning tree $T$ of $G$. It has $N-1$ edges. Direct them arbitrarily.
2. Drawn alone, $T$ has $2-N+(N-1)=1$ face. Any two faces of $G$ can therefore be joined by a curve that avoids $T$ and crosses edges outside $T$.
3. Form a graph $R$ whose vertices are the faces of $G$. Each edge outside $T$ links the two faces on its sides. By step 2, $R$ is connected.
4. $R$ has $E-(N-1)=F-1$ links on $F$ vertices. A connected graph with these numbers is a tree.
5. Root $R$ at the unbounded face. Treat the bounded faces in order of decreasing distance from the root.
6. When face $f$ is reached, its edges in $T$ are directed, and so are its links to faces farther from the root. One edge remains: the link to its parent. This edge separates two different faces, so reversing it changes $c(f)$ by one. Choose the direction that makes $c(f)$ odd.
7. Later steps direct no edge of $f$, so $c(f)$ stays odd.

After the last bounded face all edges are directed and the face rule holds.

## 3. From faces to cycles

Let $C$ be a cycle of $G$. Inside it lie $v$ vertices, $e$ edges and $\phi$ faces, with the vertices and edges of $C$ itself excluded from $v$ and $e$.

**Sum over the faces inside.** Every edge inside $C$ has one of these faces on its right and is counted once. An edge of $C$ has an inside face on its right if and only if it is directed clockwise around $C$. Hence

$$
\sum_{f\ \text{inside}\ C}c(f)=e+c(C).
$$

Each term on the left is odd, so

$$
c(C)\equiv \phi+e \pmod 2 .
$$

**Euler's formula for $C$ and its interior.** This subgraph is connected: a path in $G$ from an inside vertex to $C$ stays inside until it first meets $C$. If $C$ has length $\ell$, the subgraph has $v+\ell$ vertices, $e+\ell$ edges and $\phi+1$ faces. Thus

$$
(v+\ell)-(e+\ell)+(\phi+1)=2\quad\Longrightarrow\quad \phi-e=1-v .
$$

Since $\phi+e\equiv\phi-e$ and $-v\equiv v$ modulo 2,

$$
\boxed{c(C)\equiv 1+v \pmod 2}
$$

A cycle with an even number of vertices inside has an odd number of clockwise edges.

## 4. The product of two Pfaffian terms

Let $M$ and $M'$ be two partitions of the labels into pairs. In their union every label has one partner from $M$ and one from $M'$. The union therefore splits into closed sequences of even length

$$
v_1,v_2,\dots,v_{2m},
$$

with $\{v_1,v_2\},\{v_3,v_4\},\dots$ in $M$ and $\{v_2,v_3\},\dots,\{v_{2m},v_1\}$ in $M'$. A pair common to both gives $m=1$.

Write these sequences one after another. The list $v_1v_2\dots v_{2m}$ in each block displays the pairs of $M$. The list $v_2v_3\dots v_{2m}v_1$ displays those of $M'$. The second list follows from the first by a cyclic shift of each block, which takes $2m-1$ transpositions, an odd number. Each block thus contributes a factor $-1$ to the product of the two signs:

$$
w(M)\,w(M')=\prod_{\text{blocks}}\left(-\prod_{k=1}^{2m}S_{v_kv_{k+1}}\right),\qquad v_{2m+1}=v_1. \tag{A}
$$

This step uses $S^T=-S$ alone, not planarity.

## 5. The determinant is the square of the Pfaffian

Expand

$$
\det S=\sum_\sigma \operatorname{sgn}(\sigma)\prod_{i=1}^{N}S_{i\sigma(i)} .
$$

**Permutations with an odd cycle cancel.** A cycle of length 1 gives a factor $S_{ii}=0$. Suppose then that all odd cycles have length at least 3. Take the odd cycle that contains the smallest label found in any odd cycle, and reverse it. The result is a different permutation with the same sign. Its product has an odd number of factors $S_{ij}$ replaced by $S_{ji}=-S_{ij}$, so it changes sign. Repeating the reversal restores $\sigma$. The terms cancel in pairs.

**Permutations with even cycles correspond to ordered pairs $(M,M')$.** In each cycle start at its smallest label $v_1$ and follow $\sigma$ through $v_2,\dots,v_{2m}$. Put $\{v_1,v_2\},\{v_3,v_4\},\dots$ into $M$ and the remaining consecutive pairs into $M'$. Conversely, given $(M,M')$, traverse each block from its smallest label along the pair in $M$ first. This recovers $\sigma$, so the correspondence is one to one.

**The terms agree.** A cycle of even length has sign $-1$. The term of $\sigma$ is therefore the right side of (A), and

$$
\det S=\sum_{M,M'}w(M)\,w(M')=\left(\sum_M w(M)\right)^2=(\operatorname{Pf}S)^2. \tag{B}
$$

If $N$ is odd, every permutation has an odd cycle and $\det S=0$. A graph with odd $N$ has no perfect matching, so $K=\sqrt{\det S}$ holds there too, with $\operatorname{Pf}S$ defined as zero.

## 6. All Kekulé structures have the same sign

Let $M$ and $M'$ now be Kekulé structures of $G$, with $S$ from an admissible orientation. Evaluate each block in (A).

**Common double bond, $m=1$.** The factor is

$$
-S_{v_1v_2}S_{v_2v_1}=S_{v_1v_2}^2=1 .
$$

**Alternating cycle $C$, $m\ge2$.**

1. $M$ pairs the vertices of $C$ among themselves, along edges of $C$.
2. An edge from a vertex inside $C$ to one outside would cross $C$, which the plane drawing excludes. So $M$ pairs the vertices inside $C$ among themselves.
3. The number $v$ of vertices inside is therefore even, and section 3 makes $c(C)$ odd.
4. Traverse $C$ clockwise. Each edge directed against the traversal gives a factor $-1$, and there are $2m-c(C)$ of these, an odd number. The product of the entries is $-1$.
5. Traversal in the other sense changes $2m$ signs and leaves the product unchanged.
6. With the minus sign in (A) the factor of the block is $-(-1)=+1$.

Hence $w(M)\,w(M')=+1$ for every two Kekulé structures. All nonzero terms of $\operatorname{Pf}S$ have one common sign and modulus 1, so $|\operatorname{Pf}S|=K$. With (B),

$$
\boxed{K=|\operatorname{Pf}S|=\sqrt{\det S}}
$$

If no Kekulé structure exists, every $w(M)$ vanishes and both sides are zero.

**Weights.** Multiply $S_{ij}$ and $S_{ji}$ of selected edges by $t>0$. Signs are unaffected, so $|\operatorname{Pf}S(t)|=\sum_M t^{\,q(M)}$, where $q(M)$ is the number of selected edges that are double in $M$.

## 7. Illustration: biphenylene

**Labels.** The 12 carbon centres form two hexagons joined by two bonds.

- Left hexagon, clockwise: 1, 2, 3, 4, 5, 6, with 1 at the upper right and 2 at the lower right.
- Right hexagon, clockwise: 7, 8, 9, 10, 11, 12, with 7 at the lower left and 8 at the upper left.
- Joining bonds: 1–8 and 2–7.

There are 14 bonds, so Euler's formula gives $2-12+14=4$ faces, three of them bounded.

**Orientation.** Direct every bond from the lower to the higher label. The clockwise bonds are:

| Ring, read clockwise | Bonds directed clockwise | Number |
|---|---|---|
| 1, 2, 3, 4, 5, 6 | all but 6–1 | 5 |
| 1, 8, 7, 2 | 1–8 | 1 |
| 7, 8, 9, 10, 11, 12 | all but 12–7 | 5 |

All three numbers are odd, so the orientation is admissible. The perimeter 1, 8, 9, 10, 11, 12, 7, 2, 3, 4, 5, 6 has no vertex inside. It has 9 clockwise bonds, an odd number, as section 3 requires.

**Reduction to a block.** Every bond joins an odd label to an even one. Put the odd labels first, with the same reordering for rows and columns, which leaves the determinant unchanged:

$$
S=\begin{pmatrix}0&B\\-B^T&0\end{pmatrix},\qquad \det S=(\det B)^2 .
$$

Give the two joining bonds the weight $t$. With rows 1, 3, 5, 7, 9, 11 and columns 2, 4, 6, 8, 10, 12,

$$
B(t)=\begin{pmatrix}
1&0&1&t&0&0\\
-1&1&0&0&0&0\\
0&-1&1&0&0&0\\
-t&0&0&1&0&1\\
0&0&0&-1&1&0\\
0&0&0&0&-1&1
\end{pmatrix}.
$$

**Determinant.** A nonzero term contains both entries $t$ and $-t$ or neither. Rows 3 and 5 cover two of the columns 2, 4, 6. If row 1 takes column 8, the third of these columns must be taken by row 7, whose one entry there is $-t$. If row 1 stays in columns 2, 4, 6, these are filled and row 7 cannot enter them.

- Neither: the product of the two diagonal blocks. Each has determinant $1\cdot1+1\cdot(-1)(-1)=2$, which gives $2\cdot2=4$.
- Both: the exchange of two columns gives $-1$, the entries give $t\cdot(-t)$, and the two remaining $2\times2$ blocks have determinant 1 each. The result is $+t^2$.

$$
\det B(t)=4+t^2 .
$$

Four structures have no double joining bond, and one has both joining bonds double.

**Count.** At $t=1$, $\det S=$ 25 and

$$K=\sqrt{\det S}=$$ 5.

**Direct enumeration.** With both joining bonds single, each hexagon has two alternating patterns, which gives $2\cdot2$ structures. With both double, each hexagon retains a chain of four centres, which can be paired in one way. With one double, each hexagon retains five centres, which cannot be paired. The total $2\cdot2+1$ agrees with the Pfaffian.

**Role of the four-membered ring.** Direct every bond from its odd to its even label instead. A ring of length $2m$ then has $m$ clockwise bonds: 3 on each hexagon, but 2 on the four-membered ring, which violates the face rule. All entries of $B$ become nonnegative, the term with both joining bonds changes sign, and $\det B(t)$ becomes $4-t^2$. At $t=1$ the root of the determinant is 3, which is not $K$. The admissible orientation restores the sign of the structure with two double joining bonds, and the count is 5.